# Half-integer conductance plateaus and subband spacing in a biased point contact

## Question

At small bias a quantum point contact has conductance $N\,(2e^2/h)$, with $N$ the number of open subbands. At larger bias, plateaus are said to appear at half-integer values when source and drain "see" different mode numbers. Every subband is either open or closed, so where does half a mode come from?

My second problem is the diamond pattern in the transconductance $\partial G/\partial V_g$. It should give the subband spacing, but gate voltage is not energy.

As a practice case I computed the current through a saddle-shaped contact at 0.3 K, with longitudinal energy $\hbar\omega_x=1$ meV. With the gate voltage $V_g$ in mV, its subband energies relative to the equilibrium chemical potential are

$$E_n=-0.030\,V_g+(n-\tfrac12)\hbar\omega_y,\qquad \hbar\omega_y=3.2-0.002\,V_g\quad\text{(meV)}.$$

I integrated the current over energy, differentiated numerically, and located the transconductance maxima between 0 and 200 mV:

- at zero bias: 51.61 and 145.45 mV;
- at 1.5 mV bias: 27.42, 75.81, 122.73 and 168.19 mV.

How would I recover the spacing from these positions alone? I also took the saddle transmission formula on trust and would like to see where it comes from.

## Answer

The half belongs to the bias, not to the mode. When $V$ rises, the source chemical potential takes only part of the increase. A subband fed by the source alone responds only to that part.

**Conventions.** Take $e>0$, use electron energies, and count $I$ positive for electron flow from source to drain. Let

$$\mu_s=\mu+\beta eV,\qquad \mu_d=\mu-(1-\beta)eV .$$

Electrons do not interact, spin gives a factor 2, and the subband tops $E_n$ stay fixed relative to $\mu$ as $V$ changes. That last assumption is relaxed below.

### Transmission of one subband

The saddle potential $V_0-\frac12m\omega_x^2x^2+\frac12m\omega_y^2y^2$ separates. The transverse oscillator gives $E_n=V_0+(n-\frac12)\hbar\omega_y$. With $\xi=x\sqrt{m\omega_x/\hbar}$ and $\varepsilon=(E-E_n)/\hbar\omega_x$, the longitudinal equation is

$$\chi''+(\xi^2+2\varepsilon)\chi=0 .$$

Put $\chi=e^{i\xi^2/2}g$, so that $g''+2i\xi g'+(i+2\varepsilon)g=0$, and try $g=\int_0^\infty h(s)\,e^{-(1-i)s\xi}ds$. Since $(1-i)^2=-2i$, the first term brings down $-2is^2$. In the second, $\xi g'=\int sh\,\partial_s e^{-(1-i)s\xi}ds$, which is integrated by parts. The equation holds if

$$-2is^2h-2i(sh)'+(i+2\varepsilon)h=0\;\Rightarrow\; h=s^{-1/2-i\varepsilon}e^{-s^2/2},$$

and the boundary terms $sh$ vanish at both ends.

For $\xi\to+\infty$, small $s$ dominates and

$$g\to\Gamma(\tfrac12-i\varepsilon)\,[(1-i)\xi]^{-1/2+i\varepsilon}.$$

With the factor $e^{i\xi^2/2}$ this is a purely right-moving, transmitted wave. Because $1-i$ has phase $-\pi/4$ and $|\Gamma(\frac12-i\varepsilon)|^2=\pi/\cosh\pi\varepsilon$, its squared modulus is

$$\frac{\pi}{\cosh\pi\varepsilon}\,\frac{e^{\pi\varepsilon/2}}{\sqrt2\,|\xi|}.$$

For $\xi\to-\infty$, rotate the contour to $s=ue^{-i\pi/4}$. The integral becomes

$$g=e^{-i\frac{\pi}{4}(\frac12-i\varepsilon)}\int_0^\infty u^{-1/2-i\varepsilon}\,e^{iu^2/2-i\sqrt2|\xi|u}\,du .$$

The end point $u=0$ gives the reflected wave, $\chi\propto e^{i\xi^2/2}$. The stationary point $u=\sqrt2|\xi|$ gives $\chi\propto e^{-i\xi^2/2}$, the incident wave. By stationary phase its squared modulus is $2\pi e^{-\pi\varepsilon/2}/(\sqrt2|\xi|)$. At equal $|\xi|$ the local speeds are asymptotically equal, so the ratio of squared moduli is the transmission:

$$T_n=\frac{e^{\pi\varepsilon}}{2\cosh\pi\varepsilon}=\frac{1}{1+e^{-2\pi(E-E_n)/\hbar\omega_x}} .$$

### Current and conductance

Source states in $dk$ carry $2e\,v\,T_nf_s\,dk/2\pi$, where $f_s=f(E-\mu_s)$ is the source's Fermi function. Since $v\,dk=dE/\hbar$, the speed cancels. Subtracting the drain's contribution gives

$$I=\frac{2e}{h}\sum_n\int T_n(E)\,[f(E-\mu_s)-f(E-\mu_d)]\,dE .$$

Now differentiate, using $d\mu_s/dV=\beta e$, $d\mu_d/dV=-(1-\beta)e$ and $\partial f/\partial\mu=-f'$. The drain term has two minus signs, which cancel:

$$G=\frac{2e^2}{h}\sum_n\left[\beta F(\mu_s-E_n)+(1-\beta)F(\mu_d-E_n)\right].$$

Here $F(a)=\int T(a+z)\,[-f'(z)]\,dz$, and $T(a)$ is the transmission at energy $a$ above the subband top. If $\mu_s$ and $\mu_d$ are far from every $E_n$ compared with $k_BT$ and $\hbar\omega_x/2\pi$, each $F$ is nearly 0 or 1. Then

$$\boxed{G=\frac{2e^2}{h}\left[\beta N_s+(1-\beta)N_d\right]}$$

where $N_s$ and $N_d$ count the subbands below $\mu_s$ and $\mu_d$.

Unequal mode numbers are therefore not sufficient for a half-integer. With $\beta=\frac12$, an odd difference $N_s-N_d$ gives half-integers and an even difference gives integers. In your contact at $V_g=100$ mV, $E_1=-1.5$ and $E_2=+1.5$ meV. A bias of 4.5 mV puts $\mu_s=2.25$ and $\mu_d=-2.25$ meV, so $N_s=2$, $N_d=0$ and $G=1.00\,(2e^2/h)$. With $\beta=0.4$ and $V>0$, the first fractional plateau is near 0.4 instead; for $V<0$ the drain alone feeds the mode and it is near 0.6.

### Why the diamond measures energy

Let $\lambda_n=-dE_n/dV_g$ be the lever arm of level $n$. Then

$$\frac{\partial G}{\partial V_g}=\frac{2e^2}{h}\sum_n\lambda_n\left[\beta F'(\mu_s-E_n)+(1-\beta)F'(\mu_d-E_n)\right].$$

Both $T'$ and $w=-f'$ are even and fall away from zero, so $F'$ is even. For $a>0$,

$$F''(a)=\int_0^\infty w'(z)\,[T'(a-z)-T'(a+z)]\,dz<0,$$

because $w'<0$ and $|a-z|<a+z$. Thus $F'$ peaks at zero, and well-separated bright lines lie at $\mu_s=E_n$ and $\mu_d=E_n$.

The diamond with $N_s=N_d=n$ ends where $\mu_s=E_{n+1}$ and $\mu_d=E_n$. Subtracting these conditions gives

$$eV_{\rm corner}=E_{n+1}-E_n .$$

Neither $\beta$ nor the lever arm appears. The spacing is the one at the corner's own gate voltage. Two line maxima coincide there, so the corner is a local maximum of the map, apart from small shifts due to the tails of other lines.

### Your numbers

At fixed bias, the two branches of level $n$ correspond to energies $eV$ apart, so their gate separation is $eV/\lambda_n$, provided the level is linear in $V_g$ over that range and the lines are well resolved:

$$\lambda_1=\frac{1.5}{75.81-27.42}=0.0310,\qquad
\lambda_2=\frac{1.5}{168.19-122.73}=0.0330\ \text{meV/mV}.$$

The zero-bias peak divides the branch separation in the ratio $\beta:(1-\beta)$. For level 1,

$$\beta=\frac{51.61-27.42}{75.81-27.42}=0.50 .$$

Let $V_{g,n}$ be the zero-bias peak positions. Your levels are linear in $V_g$, so the two lines that meet are

$$V_g=V_{g,1}+\frac{(1-\beta)eV}{\lambda_1},\qquad V_g=V_{g,2}-\frac{\beta eV}{\lambda_2}.$$

Equating them with $\beta=\frac12$ gives

$$eV=\frac{2(145.45-51.61)}{1/0.0310+1/0.0330}=3.00\ \text{meV},$$

at $V_g=51.61+1.50/0.0310=100.0$ mV. Your input spacing there is $3.2-0.2=3.0$ meV.

The next corner differs. Its conditions $E_2=-eV/2$ and $E_3=eV/2$ add to $-0.060V_g+4\hbar\omega_y=0$, or $-0.030V_g+2\hbar\omega_y=0$. Hence $V_g=6.4/0.034=188.2$ mV, where the spacing is 2.82 meV. A single corner gives the spacing only at its own gate voltage. Here the positions give more, because the levels are linear: $E_n=\lambda_n(V_{g,n}-V_g)$ fixes $E_2-E_1$ at every gate voltage, and assuming equal spacing it reproduces this second corner. Without linearity and equal spacing, each corner must be measured.

### When the half plateau is visible

At 1.5 mV bias, the calculated conductances at 51.61, 100.00 and 145.45 mV are 0.50, 1.00 and 1.50 in units of $2e^2/h$. These values alone do not show that plateaus exist. Since $F(a)+F(-a)=1$, for $\beta=\frac12$ a level midway between $\mu_s$ and $\mu_d$ contributes one half even when the steps are badly smeared. Flatness is the better criterion.

I compared the transconductance at 51.61 mV with that on the line at 75.81 mV, keeping the bias at 1.5 mV. The ratio is 0.08 at 0.3 K, 0.37 at 2.1 K and 0.84 at 4.2 K. At 4.2 K the half plateau is essentially a slope. At 0.3 K tunnelling sets most of the blur: the full widths at half maximum of $T'$ and $-f'$ are 0.56 and 0.09 meV.

### If the barrier top moves

Let the voltage drop across a smooth barrier:

$$U=B\,\mathrm{sech}^2(x/w)-\frac{eV}{2}\tanh(x/w).$$

With $q=\tanh(x/w)$, $U=B(1-q^2)-eVq/2$. For $eV<4B$ its maximum is at $q=-eV/4B$, so the top is $B+(eV)^2/16B$. Without tunnelling, a mode fed only by the source carries $(2e/h)(\mu_s-\text{top})$. Its conductance is therefore

$$\frac{2e^2}{h}\left(\frac12-\frac{eV}{8B}\right).$$

Take $w=151$ nm, a Fermi energy of 10 meV, and barriers of 7, 10 and 13 meV. At 1.5 mV the expected 1.5 plateau becomes $1.5-1.5/80=1.481$. Solving the scattering problem numerically by the Numerov method at 0.3 K gives 1.480.

The shift grows with bias. For barriers of 8.5, 11.5 and 14.5 meV at 4.5 mV, two modes are fed only by the source. The formula gives $1-4.5/68-4.5/92=0.885$, and the scattering calculation gives 0.875. The "integer" for an even difference is then visibly displaced.

### A real GaAs contact

Your parameters are roughly those of a split-gate GaAs contact, with mass $0.067\,m_e$ and a spacing of a few meV. A 10 meV Fermi energy means a sheet density of $2.8\times10^{11}$ cm$^{-2}$. Several idealizations matter:

- **Series resistance.** The corner current is $77.48\ \mu\text{S}\times3.00\ \text{mV}=232$ nA. An assumed total lead resistance of 300 Ω drops 0.070 mV, so uncorrected bias overestimates the spacing by 2.3%.
- **Moving tops.** For the 8.5 and 11.5 meV barriers, the spacing at 3 mV is 2.983 meV instead of 3.000 meV, a change of −0.6%.
- **Heating.** Suppose half the power $IV$ enters each 150 Ω lead at its inner end and leaves only by electronic conduction. The Wiedemann–Franz law gives $T_{\rm hot}^2=T_0^2+(IV)R_{\rm lead}/L$, with $L=\pi^2k_B^2/3e^2$, and hence about 2.1 K at the corner. The calculated corner stays at 3.00 mV there, and also at 4.2 K, although the lines broaden. The lever arms read from branch separations are less robust: at 4.2 K and 1.5 mV overlapping lines give 0.0334 and 0.0311 meV/mV, and the extrapolated spacing becomes 3.02 meV.

Interactions are absent from this model, including those relevant to the extra structure near $0.7(2e^2/h)$. A feature there should not be assigned to the counting law without further evidence. The same caution applies below the first integer plateau at finite bias, where measured GaAs contacts commonly show plateaus near 0.25 and 0.8–0.85 rather than 0.5, so $\beta$ and lever arms are more safely read from higher subbands.
